# An Elastic Size Model of 3d Interstitial Diffusion in Silicon: verification in Python

```python
"""Result under test: a rigid sphere with metal-Si contact distance d, hopping
from a tetrahedral (T) to a hexagonal (H) site of silicon, has the barrier
  E_m = K_H (d-R_H)^2/2 - K_T (d-R_T)^2/2,
where R_H, R_T are the ideal neighbour distances and K_H, K_T the stiffnesses
of the touching shells with the rest of the host relaxed. This holds for
a harmonic host and d >= R_T, while no further shell touches. In that range
smaller atoms have lower barriers in silicon. D = a^2 nu exp(-E_m/kT)/8 for four exits per T site.
alpha, beta: Keating constants; a: lattice constant; nu: attempt frequency.
Internal units: nm and eV."""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve, cholesky, solve_triangular
from scipy.optimize import nnls
from scipy.sparse import coo_matrix
from pyscf import gto, scf
from pyscf.data.elements import MASSES

a = 0.543
alpha_SI, beta_SI = 48.0, 14.0
to_eV_nm2 = 1e-18 / sc.e
alpha, beta = alpha_SI * to_eV_nm2, beta_SI * to_eV_nm2
r0 = np.sqrt(3) * a / 4
temperature, nu = 1173.0, 5e12
kT = sc.k * temperature / sc.e
radius_Ti, radius_Ni = 0.145, 0.125
wafer_um, anneal_s = 700.0, 3600.0
expansion = 4e-6
symbols = ["Ti", "V", "Cr", "Mn", "Fe", "Co", "Ni"]
T_site = np.full(3, a / 2)
H_site = np.full(3, 5 * a / 8)


def make_cell(n):
    """Periodic diamond cell: positions, neighbour indices, bond vectors."""
    basis = np.array([(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)])
    first = np.array([4 * np.array(c) + b
                      for c in itertools.product(range(n), repeat=3)
                      for b in basis])
    grid = np.vstack([first, first + 1])
    index = {tuple(p % (4 * n)): i for i, p in enumerate(grid)}
    bonds = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
    half = len(first)
    steps = np.array([bonds if i < half else -bonds
                      for i in range(2 * half)])
    neigh = np.array([[index[tuple((p + s) % (4 * n))] for s in ss]
                      for p, ss in zip(grid, steps)])
    return grid * a / 4, neigh, steps * a / 4, n * a


def spring_residuals(r):
    """Keating energy is half the sum of squares of these residuals."""
    half = len(r) // 2
    p, q = np.triu_indices(4, 1)
    bond = np.sqrt(3 * alpha / 4) / r0 * ((r[:half]**2).sum(-1) - r0**2)
    angle = np.sqrt(3 * beta / 4) / r0 * (
        (r[:, p] * r[:, q]).sum(-1) + r0**2 / 3)
    return np.concatenate([bond.ravel(), angle.ravel()])


def springs(cell, u):
    """Residuals and their sparse Jacobian for displacements u."""
    pos, neigh, vec, _ = cell
    number = len(pos)
    half = number // 2
    r = vec + u[neigh] - u[:, None, :]
    p, q = np.triu_indices(4, 1)
    wa = np.sqrt(3 * alpha / 4) / r0
    wb = np.sqrt(3 * beta / 4) / r0
    rows, cols, vals = [], [], []

    def add(row, atom, v):
        rows.append(np.repeat(row.ravel(), 3))
        cols.append((3 * atom.ravel()[:, None] + np.arange(3)).ravel())
        vals.append(v.reshape(-1))

    row = np.arange(4 * half).reshape(half, 4)
    own = np.repeat(np.arange(half)[:, None], 4, axis=1)
    add(row, neigh[:half], 2 * wa * r[:half])
    add(row, own, -2 * wa * r[:half])
    row = 4 * half + np.arange(6 * number).reshape(number, 6)
    own = np.repeat(np.arange(number)[:, None], 6, axis=1)
    add(row, neigh[:, p], wb * r[:, q])
    add(row, neigh[:, q], wb * r[:, p])
    add(row, own, -wb * (r[:, p] + r[:, q]))
    J = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(4 * half + 6 * number, 3 * number)).tocsr()
    return spring_residuals(r), J


def vectors_from(cell, centre):
    v = cell[0] - centre
    return v - cell[3] * np.round(v / cell[3])


def host_response(cell):
    """Static displacement response of the atoms near the T-H line."""
    number = len(cell[0])
    near = np.where(
        (np.linalg.norm(vectors_from(cell, T_site), axis=1) < 0.28)
        | (np.linalg.norm(vectors_from(cell, H_site), axis=1) < 0.28))[0]
    _, J = springs(cell, np.zeros((number, 3)))
    hessian = (J.T @ J).toarray()
    load = np.zeros((3 * number, 3 * len(near)))
    for k in range(3):
        hessian[k::3, k::3] += alpha / number  # removes free translation
        for j, atom in enumerate(near):
            load[3 * atom + k, 3 * j + k] = 1
            load[k::3, 3 * j + k] -= 1 / number
    return near, load.T @ solve(hessian, load, assume_a="pos")


def contact_data(cell, response, centre):
    """Distances and contact compliance for a sphere at centre."""
    near, G = response
    v = vectors_from(cell, centre)[near]
    R = np.linalg.norm(v, axis=1)
    N = np.zeros((len(near), 3 * len(near)))
    for j in range(len(near)):
        N[j, 3 * j:3 * j + 3] = v[j] / R[j]
    C = N @ G @ N.T
    return R, (C + C.T) / 2


def shell_stiffness(data, count):
    R, C = data
    touch = np.argsort(R)[:count]
    return np.linalg.inv(C[np.ix_(touch, touch)]).sum()


def contact_energy(data, d, softness=0.0):
    """One-sided contacts; softness is the compliance of each contact."""
    R, C = data
    C = C + softness * np.eye(len(R))
    L = cholesky(C, lower=True)
    f, _ = nnls(L.T, solve_triangular(L, d - R, lower=True))
    return 0.5 * f @ C @ f


def relax_nonlinear(cell, centre, count, d):
    """Full Keating relaxation with count atoms held at distance d.

    The mean host displacement is held at zero, so that the sphere stays
    at the chosen site even where that site is a saddle."""
    v0 = vectors_from(cell, centre)
    number = len(v0)
    order = np.argsort(np.linalg.norm(v0, axis=1))
    touch = order[:count]
    stiff = np.sqrt(1e7)
    hold = np.sqrt(alpha / number)
    u = np.zeros_like(v0)
    for _ in range(100):
        res, J = springs(cell, u)
        x = v0[touch] + u[touch]
        R = np.linalg.norm(x, axis=1)
        Jc = np.zeros((count + 3, 3 * number))
        for j, atom in enumerate(touch):
            Jc[j, 3 * atom:3 * atom + 3] = -stiff * x[j] / R[j]
        for k in range(3):
            Jc[count + k, k::3] = hold
        rc = np.concatenate([stiff * (d - R), hold * u.sum(0)])
        step = solve((J.T @ J).toarray() + Jc.T @ Jc,
                     -(J.T @ res + Jc.T @ rc), assume_a="pos")
        u = u + step.reshape(-1, 3)
        if np.abs(step).max() < 1e-8:
            break
    else:
        raise AssertionError("nonlinear relaxation did not converge")
    moved = np.linalg.norm(u[touch], axis=1)
    assert np.ptp(moved) < 1e-5, f"site symmetry lost: {moved}"
    res, _ = springs(cell, u)
    R = np.linalg.norm(v0[touch] + u[touch], axis=1)
    others = np.linalg.norm(v0[order[count:]] + u[order[count:]], axis=1)
    return 0.5 * res @ res + 0.5 * 1e7 * ((d - R)**2).sum(), others.min()


def atom_shell(symbol, n4s, n3d):
    """Rms radius (nm) of 4s, or of 3d if 4s is empty.

    Fractional-occupation RHF leaves a self-repulsion in the open 3d shell.
    It makes the 3d radii too large early in the series, most of all for Ti,
    and so overstates the 3d contraction. The barriers use only the 4s radii."""
    Z = gto.charge(symbol)
    # The charge label only keeps the count even; filling is set below.
    mol = gto.M(atom=symbol, basis="def2-tzvp", charge=Z % 2, spin=0,
                verbose=0)
    ao_l = np.array(["spdfg".index(lab[2][-1])
                     for lab in mol.ao_labels(fmt=None)])
    filling = {0: 6 + n4s, 1: 12, 2: n3d}

    def channels(coeff):
        return np.argmax([(coeff[ao_l == l]**2).sum(0)
                          for l in range(4)], axis=0)

    def get_occ(mo_energy=None, mo_coeff=None):
        occ = np.zeros(len(mo_energy))
        mo_l = channels(mo_coeff)
        for l, left in filling.items():
            idx = np.where(mo_l == l)[0]
            idx = idx[np.argsort(mo_energy[idx])]
            size = 2 * l + 1
            for start in range(0, len(idx), size):
                take = min(left, 2 * size)
                occ[idx[start:start + size]] = take / size
                left -= take
                if left <= 0:
                    break
        return occ

    mf = scf.RHF(mol)
    mf.get_occ = get_occ
    mf.max_cycle = 200
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    assert abs(mf.mo_occ.sum() - Z) < 1e-8
    mo_l = channels(mf.mo_coeff)
    wanted, place = (0, 3) if n4s else (2, 0)
    idx = np.where(mo_l == wanted)[0]
    orbital = mf.mo_coeff[:, idx[np.argsort(mf.mo_energy[idx])][place]]
    r2 = orbital @ mol.intor("int1e_r2") @ orbital
    return np.sqrt(r2) * sc.physical_constants["Bohr radius"][0] * 1e9


# Geometry by enumeration
small, large = make_cell(3), make_cell(4)
R_T, R_H = np.sqrt(3) * a / 4, np.sqrt(11) * a / 8
dist_T = np.sort(np.linalg.norm(vectors_from(large, T_site), axis=1))
dist_H = np.sort(np.linalg.norm(vectors_from(large, H_site), axis=1))
assert np.allclose(dist_T[:4], R_T) and np.allclose(dist_T[4:10], a / 2)
assert np.allclose(dist_H[:6], R_H) and dist_H[6] > 0.3

# Host elasticity from strained bonds, and the Jacobian
strain = 1e-5
volume = large[3]**3
stretched = large[2] * np.array([1 + strain, 1, 1])
C11 = (spring_residuals(stretched)**2).sum() / volume / strain**2
bulk = (spring_residuals(large[2] * (1 + strain))**2).sum() \
    / volume / (9 * strain**2)
assert abs(C11 / ((alpha + 3 * beta) / a) - 1) < 1e-3
assert abs(bulk / ((3 * alpha + beta) / (3 * a)) - 1) < 1e-3
rng = np.random.default_rng(1)
u_test = 0.005 * rng.standard_normal(small[0].shape)
move = rng.standard_normal(small[0].shape)
h = 1e-6
slope_fd = (springs(small, u_test + h * move)[0]
            - springs(small, u_test - h * move)[0]) / (2 * h)
slope_J = springs(small, u_test)[1] @ move.ravel()
assert np.allclose(slope_fd, slope_J, atol=1e-5 * np.abs(slope_J).max())

# Contact stiffnesses in two cell sizes
stiffness = {}
for name, cell in (("small", small), ("large", large)):
    response = host_response(cell)
    stiffness[name] = (
        shell_stiffness(contact_data(cell, response, H_site), 6),
        shell_stiffness(contact_data(cell, response, T_site), 4))
K_H, K_T = stiffness["large"]
for K_small, K_large in zip(*stiffness.values()):
    assert abs(K_small / K_large - 1) < 0.05
gap = 2e-4
for site, count, R, K in ((H_site, 6, R_H, stiffness["small"][0]),
                          (T_site, 4, R_T, stiffness["small"][1])):
    energy, _ = relax_nonlinear(small, site, count, R + gap)
    assert abs(energy / (0.5 * K * gap**2) - 1) < 0.01  # cubic terms

# Atomic size along the series
size_4s = np.array([atom_shell(s, 2, gto.charge(s) - 20) for s in symbols])
size_3d = np.array([atom_shell(s, 0, gto.charge(s) - 18) for s in symbols])
assert np.all(np.diff(size_4s) < 0) and np.all(np.diff(size_3d) < 0)
share = (size_4s - size_4s[-1]) / (size_4s[0] - size_4s[-1])
radii = radius_Ni + (radius_Ti - radius_Ni) * share
contact = radii + r0 / 2


def barrier(d, scale=1.0, K=(K_H, K_T)):
    return 0.5 * K[0] * (d - R_H * scale)**2 \
        - 0.5 * K[1] * (d - R_T * scale)**2


# Whole path with every possible contact
path = [contact_data(large, response, T_site + t * (H_site - T_site))
        for t in np.linspace(0, 1, 21)]
E_m = barrier(contact)
full = []
for d in contact:
    profile = np.array([contact_energy(point, d) for point in path])
    assert profile.argmax() == 20 and profile.argmin() == 0
    full.append(profile[-1] - profile[0])
full = np.array(full)
assert np.all(np.diff(full) < 0) and np.all(np.diff(E_m) < 0)
assert abs(full[-1] - E_m[-1]) < 1e-6
# A large sphere may lightly touch the second shell at T.
assert np.abs(full - E_m).max() < 0.05
limit = contact[0]
for d in np.arange(contact[0], 0.2255, -0.0005):
    profile = [contact_energy(point, d) for point in path]
    if np.argmax(profile) != 20:
        break
    limit = d

# Diffusion coefficient from the slow mode of the hopping rates
jumps = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]) / 4
wave = 0.01 * np.array([1, 2, 2]) / 3
coupling = np.exp(1j * jumps @ wave).sum()
rates = np.array([[4, -coupling], [-np.conj(coupling), 4]])
D_unit = np.linalg.eigvalsh(rates)[0] / (wave @ wave)
assert abs(D_unit * 8 - 1) < 1e-4
D0 = (a * 1e-7)**2 * nu / 8
D = D0 * np.exp(-E_m / kT)
length_um = np.sqrt(D * anneal_s) * 1e4

# Parts of the barrier and neglected effects
delta = R_T - R_H
ends = contact[[0, -1]]
u_T = ends - R_T
parts = np.array([0.5 * (K_H - K_T) * u_T**2, K_H * delta * u_T,
                  np.full(2, 0.5 * K_H * delta**2)])
assert np.allclose(parts.sum(0), E_m[[0, -1]])
anharmonic, clearance = [], []
for d in ends:
    top, _ = relax_nonlinear(small, H_site, 6, d)
    bottom, nearest = relax_nonlinear(small, T_site, 4, d)
    anharmonic.append(top - bottom)
    clearance.append(nearest - d)
soft = [contact_energy(path[-1], d, 1 / (3 * alpha))
        - contact_energy(path[0], d, 1 / (3 * alpha)) for d in ends]
assert soft[0] > soft[1], f"soft-contact barriers {soft}"
assert anharmonic[0] > anharmonic[1], \
    f"anharmonic barriers {anharmonic}, harmonic {E_m[[0, -1]]}"
shift_radius = barrier(ends + 0.005) - barrier(ends)
shift_heat = barrier(ends, 1 + expansion * (temperature - 300)) \
    - barrier(ends)
shift_cell = barrier(ends, K=stiffness["small"]) - barrier(ends)
mass_factor = np.sqrt(MASSES[22] / MASSES[28])
wigner = 1 + (sc.h * nu / (sc.k * temperature))**2 / 24
to_GPa = sc.e * 1e18

print(f"Inputs: a = {a:.3f} nm; alpha = {alpha_SI:.0f}, "
      f"beta = {beta_SI:.0f} N/m")
print(f"Temperature {temperature:.0f} K; kT = {kT:.4f} eV; "
      f"nu = {nu/1e12:.0f} THz")
print(f"Rough metal radii: Ti {radius_Ti:.3f}, Ni {radius_Ni:.3f} nm")
print(f"Silicon radius r_Si = {r0/2:.4f} nm")
print(f"R_T = {R_T:.4f} nm (4 atoms); R_H = {R_H:.4f} nm (6 atoms)")
print(f"Second shell at T: {a/2:.4f} nm; R_T-R_H = {delta:.4f} nm")
print(f"Host C11 = {C11*to_GPa:.0f} GPa; B = {bulk*to_GPa:.0f} GPa")
print(f"K_H = {K_H:.0f} eV/nm2; K_T = {K_T:.0f} eV/nm2")
print(f"Per touching atom: H {K_H/6:.0f}, T {K_T/4:.0f} eV/nm2")
print("Fractional-occupation RHF rms radii (nm): 4s in 4s2 atom, 3d in 4s0 atom")
for s, r4, r3 in zip(symbols, size_4s, size_3d):
    print(f"  {s:2s} {r4:.4f} {r3:.4f}")
print("Metal: r_M (nm), d (nm), d-R_H (nm), d-R_T (nm)")
for s, r, d in zip(symbols, radii, contact):
    print(f"  {s:2s} {r:.4f} {d:.4f} {d-R_H:.4f} {d-R_T:.4f}")
print("Metal: E_m (eV), D (cm2/s), 1 h length sqrt(Dt) (um)")
for s, E, diff, l in zip(symbols, E_m, D, length_um):
    print(f"  {s:2s} {E:.3f} {diff:.2e} {l:.3g}")
print(f"Wafer thickness {wafer_um:.0f} um; D0 = {D0:.2e} cm2/s")
print(f"Barrier drop Ti to Ni {E_m[0]-E_m[-1]:.3f} eV; "
      f"D ratio Ni/Ti {D[-1]/D[0]:.2e}")
print("Barrier parts (eV): stiffness, cross, opening")
for s, column in zip(("Ti", "Ni"), parts.T):
    print(f"  {s} " + " ".join(f"{x:.3f}" for x in column))
print(f"Largest change from further contacts "
      f"{np.abs(full-E_m).max():.4f} eV")
print(f"H is the path top down to d = {limit:.4f} nm (0.0005 nm scan)")
print("Neglected effects, values for Ti and Ni:")
for label, pair in (("anharmonic-host barrier (eV)", anharmonic),
                    ("soft-contact barrier (eV)", soft),
                    ("shift for radius +0.005 nm (eV)", shift_radius),
                    ("shift by thermal expansion at fixed d (eV)", shift_heat),
                    ("shift in 216- vs 512-atom cell (eV)", shift_cell),
                    ("second-shell clearance at T (nm)", clearance)):
    print(f"  {label}: {pair[0]:.4f}, {pair[1]:.4f}")
print(f"Mass factor in D, Ni/Ti: {mass_factor:.3f}")
print(f"Tunnelling factor (Wigner): {wigner:.4f}")
print(f"Factor in D per 0.1 eV electronic shift: {np.exp(0.1/kT):.2f}")
print("all good")
```

Output:

```
Inputs: a = 0.543 nm; alpha = 48, beta = 14 N/m
Temperature 1173 K; kT = 0.1011 eV; nu = 5 THz
Rough metal radii: Ti 0.145, Ni 0.125 nm
Silicon radius r_Si = 0.1176 nm
R_T = 0.2351 nm (4 atoms); R_H = 0.2251 nm (6 atoms)
Second shell at T: 0.2715 nm; R_T-R_H = 0.0100 nm
Host C11 = 166 GPa; B = 97 GPa
K_H = 8038 eV/nm2; K_T = 5273 eV/nm2
Per touching atom: H 1340, T 1318 eV/nm2
Fractional-occupation RHF rms radii (nm): 4s in 4s2 atom, 3d in 4s0 atom
  Ti 0.2013 0.1678
  V  0.1945 0.1367
  Cr 0.1886 0.1208
  Mn 0.1839 0.1009
  Fe 0.1796 0.0900
  Co 0.1757 0.0811
  Ni 0.1721 0.0740
Metal: r_M (nm), d (nm), d-R_H (nm), d-R_T (nm)
  Ti 0.1450 0.2626 0.0374 0.0274
  V  0.1404 0.2579 0.0328 0.0228
  Cr 0.1363 0.2539 0.0288 0.0187
  Mn 0.1331 0.2507 0.0256 0.0155
  Fe 0.1301 0.2477 0.0226 0.0126
  Co 0.1274 0.2450 0.0199 0.0099
  Ni 0.1250 0.2426 0.0174 0.0074
Metal: E_m (eV), D (cm2/s), 1 h length sqrt(Dt) (um)
  Ti 3.651 3.80e-19 0.00037
  V  2.958 3.59e-16 0.0114
  Cr 2.397 9.29e-14 0.183
  Mn 1.987 5.35e-12 1.39
  Fe 1.632 1.80e-10 8.04
  Co 1.332 3.47e-09 35.4
  Ni 1.078 4.32e-08 125
Wafer thickness 700 um; D0 = 1.84e-03 cm2/s
Barrier drop Ti to Ni 2.573 eV; D ratio Ni/Ti 1.14e+11
Barrier parts (eV): stiffness, cross, opening
  Ti 1.041 2.208 0.403
  Ni 0.076 0.598 0.403
Largest change from further contacts 0.0000 eV
H is the path top down to d = 0.2321 nm (0.0005 nm scan)
Neglected effects, values for Ti and Ni:
  anharmonic-host barrier (eV): 4.0156, 1.1331
  soft-contact barrier (eV): 1.4582, 0.4321
  shift for radius +0.005 nm (eV): 0.8161, 0.5397
  shift by thermal expansion at fixed d (eV): -0.1171, -0.0773
  shift in 216- vs 512-atom cell (eV): 0.0298, 0.0080
  second-shell clearance at T (nm): 0.0088, 0.0289
Mass factor in D, Ni/Ti: 0.903
Tunnelling factor (Wigner): 1.0017
Factor in D per 0.1 eV electronic shift: 2.69
all good
```
